# Monotone Resistance and Inductance of a Two-Terminal Magnetoquasistatic Conductor: a program that tests the result

```python
# Result under test: for a two-terminal magnetoquasistatic conductor with
# (R + j w L) i = a V and a.i = I, the impedance Z = V/I equals
#   Z = R0 + j w L0 + w^2 sum_k b_k^2 / (1 + j w tau_k),
# so Re Z never falls and Im Z / w never rises with angular frequency w.
# R, L: resistance and inductance matrices; a: terminal current of each basis
# current; R0, L0: values for the dc current pattern d; tau_k: decay times of
# circulating currents; b_k: their magnetic coupling to d.
# Matrices are built in atomic units (hbar = e = m_e = 1, mu0 = 4 pi alpha^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import eigh, null_space
from scipy.special import ive, jn_zeros

BOHR = const.physical_constants["Bohr radius"][0]
T_AU = const.physical_constants["atomic unit of time"][0]
OHM_AU = const.hbar / const.e**2              # atomic unit of resistance in ohm
MU_AU = 4 * np.pi * const.fine_structure**2
assert abs(MU_AU * OHM_AU * T_AU / BOHR / const.mu_0 - 1) < 1e-7
R_UNIT = OHM_AU / BOHR * 1e-3                 # atomic units -> ohm/mm
L_UNIT = OHM_AU * T_AU / BOHR * 1e6           # atomic units -> nH/mm


def omega_au(f_ghz):
    return 2 * np.pi * np.asarray(f_ghz) * 1e9 * T_AU


def direct_impedance(R, L, a, w):
    return 1 / (a @ np.linalg.solve(R + 1j * w * L, a.astype(complex)))


def modes(R, L, a):
    d = np.linalg.solve(R, a)
    d = d / (a @ d)
    N = null_space(a[None, :])
    tau, W = eigh(N.T @ L @ N, N.T @ R @ N)
    b = W.T @ (N.T @ (L @ d))
    return d @ R @ d, d @ L @ d, tau, b


def modal_impedance(m, w):
    R0, L0, tau, b = m
    return R0 + 1j * w * L0 + w**2 * np.sum(b**2 / (1 + 1j * w * tau))


# ---- general matrices, with a dense R and a singular, non-negative L
rng = np.random.default_rng(4)
A, B = rng.normal(size=(8, 8)), rng.normal(size=(8, 5))
Rg, Lg, ag = A @ A.T + np.eye(8), B @ B.T, rng.normal(size=8)
wg = np.logspace(-2, 3, 80)
zg = np.array([direct_impedance(Rg, Lg, ag, w) for w in wg])
mg = modes(Rg, Lg, ag)
assert np.allclose(zg, [modal_impedance(mg, w) for w in wg], rtol=1e-8)
assert np.all(np.diff(zg.real) > -1e-10 * zg.real.max())
assert np.all(np.diff(zg.imag / wg) < 1e-10 * (zg.imag / wg).max())

# ---- equality case: a symmetric ring of wires; a centre wire breaks it
ring = np.exp(2j * np.pi * np.arange(6) / 6)


def wire_bundle_resistance(points, w):
    dist = abs(points[:, None] - points[None, :]) + 0.1 * np.eye(len(points))
    n = len(points)
    return direct_impedance(np.eye(n), np.log(5 / dist), np.ones(n), w).real


ring_change = wire_bundle_resistance(ring, 10.) / wire_bundle_resistance(ring, .01)
full = np.append(ring, 0)
full_change = wire_bundle_resistance(full, 10.) / wire_bundle_resistance(full, .01)
assert abs(ring_change - 1) < 1e-10 and full_change > 1.01


# ---- exact averages of ln(distance) between square cells of unit side
def log_antiderivative(x, y):
    x, y = np.abs(x), np.abs(y)
    r2 = x * x + y * y
    log_r = 0.5 * np.log(np.where(r2 > 0, r2, 1.0))
    s = (x**4 - 6 * x**2 * y**2 + y**4) * log_r
    s = s - 4 * x**3 * y * np.arctan2(y, x) - 4 * x * y**3 * np.arctan2(x, y)
    return -s / 24 - 25 * x**2 * y**2 / 48


def mean_log(dx, dy):
    total = 0.0
    for p, wp in ((-1, 1), (0, -2), (1, 1)):
        for q, wq in ((-1, 1), (0, -2), (1, 1)):
            total = total + wp * wq * log_antiderivative(dx + p, dy + q)
    return total


self_quad = dblquad(lambda v, u: 2 * (1 - u) * (1 - v) * np.log(u*u + v*v),
                    0, 1, 0, 1)[0]
assert abs(self_quad - mean_log(0., 0.)) < 1e-6
gx, gw = np.polynomial.legendre.leggauss(12)
gx, gw = gx / 2, gw / 2
pts = np.array([(x, y) for x in gx for y in gx])
wts = np.array([p * q for p in gw for q in gw])
sep = pts[:, None, :] - pts[None, :, :] + np.array([2., 1.])
far_quad = wts @ (0.5 * np.log((sep**2).sum(axis=2))) @ wts
assert abs(far_quad - mean_log(2., 1.)) < 1e-7

# ---- example: line and equal coplanar return
width, thick, gap = 4000., 2000., 4000.       # nm
rho = 2.0                                    # micro-ohm cm
rho_si = rho * 1e-8
rho_au = rho_si / (OHM_AU * BOHR)


def cells(cell):
    nx, ny = round(width / cell), round(thick / cell)
    x = gap / (2 * cell) + np.arange(nx) + 0.5
    y = np.arange(ny) + 0.5
    X, Y = np.meshgrid(x, y, indexing="ij")
    return X.ravel(), Y.ravel()


def pair_matrices(cell):
    x, y = cells(cell)
    dy = y[:, None] - y[None, :]
    same = mean_log(x[:, None] - x[None, :], dy)
    mirror = mean_log(x[:, None] + x[None, :], dy)
    side = cell * 1e-9 / BOHR
    R = 2 * rho_au / side**2 * np.eye(len(x))
    return R, MU_AU / np.pi * (mirror - same), np.ones(len(x))


# full two-conductor solve; an arbitrary length unit in the log must cancel
Rc, Lc, ac = pair_matrices(500.)
x, y = cells(500.)
xf, yf = np.append(x, -x), np.append(y, y)
logs = mean_log(xf[:, None] - xf[None, :], yf[:, None] - yf[None, :])
P = np.kron(np.eye(2), np.ones((len(x), 1)))
w10 = omega_au(10.)
for shift in (0.0, 3.0):
    Lfull = -MU_AU / (2 * np.pi) * (logs + shift)
    Rfull = Rc[0, 0] / 2 * np.eye(len(xf))
    Y2 = P.T @ np.linalg.solve(Rfull + 1j * w10 * Lfull, P.astype(complex))
    volts = np.linalg.solve(Y2, np.array([1., -1.]))
    z_full = volts[0] - volts[1]
    assert abs(z_full / direct_impedance(Rc, Lc, ac, w10) - 1) < 1e-8

# monotonicity, derivatives, limits and electron inertia on the small mesh
mc = modes(Rc, Lc, ac)
R0c, L0c, tc, bc = mc
ws = omega_au(np.logspace(-1, 3, 80))
zs = np.array([direct_impedance(Rc, Lc, ac, w) for w in ws])
assert np.all(np.diff(zs.real) > 0) and np.all(np.diff(zs.imag / ws) < 0)
h = 1e-4 * w10
zp, zm = (direct_impedance(Rc, Lc, ac, w10 + s * h) for s in (1, -1))
den = (1 + (w10 * tc)**2)**2
dR = np.sum(2 * w10 * bc**2 / den)
dL = -np.sum(2 * w10 * tc * bc**2 / den)
assert abs((zp.real - zm.real) / (2 * h) / dR - 1) < 1e-5
assert abs((zp.imag/(w10 + h) - zm.imag/(w10 - h)) / (2 * h) / dL - 1) < 1e-5
i_inf = np.linalg.solve(Lc, ac)
i_inf = i_inf / (ac @ i_inf)
assert abs(i_inf @ Lc @ i_inf / (L0c - np.sum(bc**2 / tc)) - 1) < 1e-7
assert abs(i_inf @ Rc @ i_inf / (R0c + np.sum((bc / tc)**2)) - 1) < 1e-7
te = tc.max()
z_inertia = direct_impedance(Rc, Lc + te * Rc, ac, w10)
z_shifted = modal_impedance((R0c, L0c + te * R0c, tc + te, bc), w10)
assert abs(z_inertia / z_shifted - 1) < 1e-9

# ---- round wire: ring matrices against the Bessel-function solution
radius = 2000.
edges = np.linspace(0, radius * 1e-9 / BOHR, 151)
g3, w3 = np.polynomial.legendre.leggauss(3)
half = np.diff(edges)[0] / 2
r = ((edges[:-1] + half)[:, None] + half * g3).ravel()
wr = np.tile(half * w3, 150)
ring_area = np.pi * np.diff(edges**2)
F = np.clip((r[:, None]**2 - edges[:-1]**2) / np.diff(edges**2), 0, 1)
Lw = MU_AU / (2 * np.pi) * F.T @ ((wr / r)[:, None] * F)
Rw, aw = np.diag(rho_au / ring_area), np.ones(150)
mw = modes(Rw, Lw, aw)
R0_wire = rho_si / (np.pi * (radius * 1e-9)**2)


def skin_depth_nm(f_ghz, resistivity=rho_si):
    return 1e9 * np.sqrt(resistivity / (np.pi * f_ghz * 1e9 * const.mu_0))


def bessel_ratio(f_ghz):
    q = (1 + 1j) * radius / skin_depth_nm(f_ghz)
    return q * ive(0, q) / (2 * ive(1, q))


for f in (1., 10., 20.):
    z_ring = modal_impedance(mw, omega_au(f)) * OHM_AU / BOHR / R0_wire
    assert abs(z_ring / bessel_ratio(f) - 1) < 2e-3
wire_error = abs(z_ring / bessel_ratio(20.) - 1)
order = np.argsort(mw[2])[::-1][:4]
tau_wire = const.mu_0 * (radius * 1e-9)**2 / rho_si / jn_zeros(1, 1000)**2
assert np.allclose(mw[2][order] * T_AU, tau_wire[:4], rtol=5e-3)
wire_weights = mw[3][order]**2 / (mw[0] * mw[2][order]**2)
assert np.allclose(wire_weights, 1, atol=1e-2)
f_high = 4000.                                # purely mathematical limit
wt = 2 * np.pi * f_high * 1e9 * tau_wire
assert abs((1 + np.sum(wt**2/(1 + wt**2))) / bessel_ratio(f_high).real - 1) < 1e-3
growth = bessel_ratio(4 * f_high).real / bessel_ratio(f_high).real
assert abs(growth - 2) < 0.03

# ---- example on a 100 nm mesh, with a 200 nm mesh for comparison
Rf, Lf, af = pair_matrices(100.)
mf = modes(Rf, Lf, af)
mm = modes(*pair_matrices(200.))
R0, L0, tau, b = mf
assert tau.min() > 0
freqs = np.array([1., 2., 5., 10., 20.])
zf = np.array([modal_impedance(mf, w) for w in omega_au(freqs)])
assert abs(direct_impedance(Rf, Lf, af, w10) / zf[3] - 1) < 1e-8
assert abs(R0 * R_UNIT / (2 * rho_si / (width * thick * 1e-18) * 1e-3) - 1) < 1e-8
z200 = modal_impedance(mm, omega_au(20.))
shift_R = z200.real / zf[4].real - 1
shift_L = z200.imag / zf[4].imag - 1
assert abs(shift_R) < 0.03 and abs(shift_L) < 0.01
L_inf = L0 - np.sum(b**2 / tau)
R_inf = R0 + np.sum((b / tau)**2)
R_inf200 = mm[0] + np.sum((mm[3] / mm[2])**2)
assert R_inf > R_inf200
current = np.linalg.solve(Rf + 1j * w10 * Lf, af.astype(complex))
current = current / current.sum()
columns = current.reshape(round(width / 100), -1).sum(axis=1) * width / 100
inner, middle, outer = abs(columns[[0, len(columns) // 2, -1]])
assert inner > outer > middle

print("INPUT width, thickness, gap (nm):", width, thick, gap)
print(f"INPUT resistivity: {rho:.1f} micro-ohm cm")
print(f"dc loop resistance R0: {R0*R_UNIT:.4f} ohm/mm")
print(f"dc loop inductance L0: {L0*L_UNIT:.4f} nH/mm")
for f, z in zip(freqs, zf):
    print(f"f {f:.0f} GHz: skin depth {skin_depth_nm(f):.0f} nm, "
          f"R {z.real*R_UNIT:.4f} ohm/mm, "
          f"L {z.imag/omega_au(f)*L_UNIT:.4f} nH/mm")
print(f"10 GHz in atomic units: R {zf[3].real:.4e}, L {zf[3].imag/w10:.4e} per bohr")
print(f"mesh 200 nm relative to 100 nm at 20 GHz: R {100*shift_R:+.3f} %, "
      f"L {100*shift_L:+.3f} %")
print(f"high-frequency L limit, 100 nm mesh: {L_inf*L_UNIT:.4f} nH/mm")
print(f"finite-mesh R limit: {R_inf200*R_UNIT:.1f} (200 nm), "
      f"{R_inf*R_UNIT:.1f} (100 nm) ohm/mm")
for n, k in enumerate(np.argsort(b**2)[::-1][:3], 1):
    print(f"mode {n} by coupling: tau {tau[k]*T_AU*1e12:.3f} ps, "
          f"final R gain {(b[k]/tau[k])**2*R_UNIT:.4f} ohm/mm, "
          f"final L loss {b[k]**2/tau[k]*L_UNIT:.5f} nH/mm")
print(f"10 GHz column current / mean: inner edge {inner:.3f}, "
      f"middle {middle:.3f}, outer edge {outer:.3f}")
print(f"round wire radius {radius:.0f} nm: ring-Bessel difference at 20 GHz "
      f"{100*wire_error:.4f} %")
print("round wire: first four final R gains / R0:", np.round(wire_weights, 4))
print(f"round wire: R ratio for fourfold frequency, near thin-skin limit: {growth:.4f}")
print(f"six-wire ring: R(high)/R(low) {ring_change:.6f}; "
      f"with centre wire {full_change:.4f}")

# ---- sizes of neglected effects; rough parameters are inputs
length, eps_r = 200e-6, 4.0
C_line = eps_r * const.epsilon_0 * const.mu_0 / (L_inf * L_UNIT * 1e-6)


def shorted_line(f_ghz):
    w = 2 * np.pi * f_ghz * 1e9
    z = modal_impedance(mf, omega_au(f_ghz)) * R_UNIT * 1e3
    y = 1j * w * C_line
    return np.sqrt(z / y) * np.tanh(np.sqrt(z * y) * length), z * length


scan = np.geomspace(1., 400., 500)
z_app = np.array([shorted_line(f)[0] for f in scan])
L_app = z_app.imag / (2 * np.pi * scan * 1e9)
peak = np.argmax(z_app.real)
below = scan < 0.8 * scan[peak]
low = np.argmin(L_app[below])
assert 0 < low < below.sum() - 1 and 0 < peak < len(scan) - 1
assert z_app.real[-1] < z_app.real[peak]
z_c, z_0 = shorted_line(20.)
print(f"INPUT length {length*1e6:.0f} um, relative permittivity {eps_r:.1f}")
print(f"line capacitance from finite-mesh L limit: {C_line*1e12:.2f} pF/m")
print(f"capacitance effect at 20 GHz: R {100*(z_c.real/z_0.real-1):+.2f} %, "
      f"L {100*(z_c.imag/z_0.imag-1):+.2f} %")
print(f"apparent L stops falling at {scan[low]:.1f} GHz; "
      f"apparent R peaks at {scan[peak]:.0f} GHz")

coef, T_cold, T_hot = 0.004, 300., 380.
s = 1 + coef * (T_hot - T_cold)
hot = s * modal_impedance(mf, w10 / s)
hot_direct = direct_impedance(s * Rf, Lf, af, w10)
assert abs(hot / hot_direct - 1) < 1e-8
print(f"INPUT temperature coefficient {coef:.3f} /K, {T_cold:.0f} to {T_hot:.0f} K")
print(f"hot operation: dc R {100*(s-1):+.1f} %, "
      f"10 GHz R {100*(hot.real/zf[3].real-1):+.1f} %")
mfp, speed = 40., 1.6e6
relax = mfp * 1e-9 / speed
print(f"INPUT mean free path {mfp:.0f} nm, electron speed {speed:.1e} m/s")
print(f"surface scattering, diffuse estimate for uniform dc flow: "
      f"{100*0.375*mfp*(1/width+1/thick):.2f} % of resistivity")
print(f"mean free path / skin depth at 20 GHz: {mfp/skin_depth_nm(20.):.3f}")
print(f"relaxation time {relax*1e15:.0f} fs; omega*time at 20 GHz "
      f"{2*np.pi*20e9*relax:.5f}")
print(f"inertial inductance / L0: {100*relax/T_AU*R0/L0:.4f} %")
rho_sub = 10.0                                # ohm cm
print(f"INPUT substrate resistivity {rho_sub:.0f} ohm cm: skin depth neglecting displacement current at 20 GHz "
      f"{skin_depth_nm(20., rho_sub*1e-2)*1e-3:.0f} um")
print(f"end connection: centre spacing / length "
      f"{100*(width+gap)*1e-9/length:.1f} %")
print("done: every assertion held")
```

Printed output:

```
INPUT width, thickness, gap (nm): 4000.0 2000.0 4000.0
INPUT resistivity: 2.0 micro-ohm cm
dc loop resistance R0: 5.0000 ohm/mm
dc loop inductance L0: 0.7078 nH/mm
f 1 GHz: skin depth 2251 nm, R 5.0620 ohm/mm, L 0.7064 nH/mm
f 2 GHz: skin depth 1592 nm, R 5.2319 ohm/mm, L 0.7027 nH/mm
f 5 GHz: skin depth 1007 nm, R 6.0735 ohm/mm, L 0.6874 nH/mm
f 10 GHz: skin depth 712 nm, R 7.6661 ohm/mm, L 0.6660 nH/mm
f 20 GHz: skin depth 503 nm, R 10.3902 ohm/mm, L 0.6421 nH/mm
10 GHz in atomic units: R 9.8746e-11, L 3.5464e-04 per bohr
mesh 200 nm relative to 100 nm at 20 GHz: R -0.820 %, L +0.091 %
high-frequency L limit, 100 nm mesh: 0.5747 nH/mm
finite-mesh R limit: 46.9 (200 nm), 92.1 (100 nm) ohm/mm
mode 1 by coupling: tau 16.460 ps, final R gain 2.6158 ohm/mm, final L loss 0.04306 nH/mm
mode 2 by coupling: tau 36.459 ps, final R gain 0.4843 ohm/mm, final L loss 0.01766 nH/mm
mode 3 by coupling: tau 5.863 ps, final R gain 4.5625 ohm/mm, final L loss 0.02675 nH/mm
10 GHz column current / mean: inner edge 2.605, middle 0.629, outer edge 1.334
round wire radius 2000 nm: ring-Bessel difference at 20 GHz 0.0055 %
round wire: first four final R gains / R0: [1.0001 1.0002 1.0004 1.0007]
round wire: R ratio for fourfold frequency, near thin-skin limit: 1.9911
six-wire ring: R(high)/R(low) 1.000000; with centre wire 1.0936
INPUT length 200 um, relative permittivity 4.0
line capacitance from finite-mesh L limit: 77.44 pF/m
capacitance effect at 20 GHz: R +2.13 %, L +1.04 %
apparent L stops falling at 30.3 GHz; apparent R peaks at 185 GHz
INPUT temperature coefficient 0.004 /K, 300 to 380 K
hot operation: dc R +32.0 %, 10 GHz R +18.9 %
INPUT mean free path 40 nm, electron speed 1.6e+06 m/s
surface scattering, diffuse estimate for uniform dc flow: 1.12 % of resistivity
mean free path / skin depth at 20 GHz: 0.079
relaxation time 25 fs; omega*time at 20 GHz 0.00314
inertial inductance / L0: 0.0177 %
INPUT substrate resistivity 10 ohm cm: skin depth neglecting displacement current at 20 GHz 1125 um
end connection: centre spacing / length 4.0 %
done: every assertion held
```
